# Longitudinal and transverse PAW forms of the dielectric head: verification in Python

```python
"""Longitudinal and transverse PAW forms of the static dielectric head.

Result under test, for valence v and conduction c at wave vector k:
  X_L = <c|H' - e_v S'|v>/(e_v - e_c) + C^+ Q P' - i C^+ tau P
  X_T = (<c|k - i d/dx|v> + C^+ dp P)/(e_v - e_c)
  (e_v - e_c)(X_L - X_T) = C'^+ (D - e_v Q) P + C^+ (D - e_c Q) P'
                           - C^+ [dp + i (e_v - e_c) tau] P
  head = 1 + 4 pi alpha/volume, alpha = 4 mean_k sum_c |X|^2/(e_c - e_v)
P, C: projector amplitudes of v and c; primes: k derivatives.
Q, tau, dp: all-electron minus pseudo integrals of 1, x, -i d/dx in the sphere.
D: one-centre Hamiltonian; H, S: PAW Hamiltonian and overlap.
Model: chains of Gaussian wells, one doubly filled band, no local fields.
Atomic units inside; eV and angstrom in the printed output.
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10

period = 2.5 / BOHR
depth = 50.0 / HARTREE
width = 0.10 / BOHR
radius = 0.90 / BOHR
area = (2.5 / BOHR) ** 2
volume = area * period
reference_ev = [-5.0, 10.0, 60.0, 150.0]


def well(x):
    return -depth * np.exp(-0.5 * (x / width) ** 2)


def bump(x):
    return (1 - (x / radius) ** 2) ** 4


# quadrature on the sphere -radius < y < radius
nodes, half_weights = np.polynomial.legendre.leggauss(120)
half = 0.5 * radius * (nodes + 1)
half_weights = 0.5 * radius * half_weights
y = np.concatenate([-half[::-1], half])
w = np.concatenate([half_weights[::-1], half_weights])


def phase_angle(potential, energy, parity):
    """Continuous angle of (wave, slope) at the sphere boundary."""
    def rhs(x, t):
        s, c = np.sin(t[0]), np.cos(t[0])
        return [c * c - 2 * (potential(x) - energy) * s * s]
    start = np.pi / 2 if parity == 0 else 0.0
    return solve_ivp(rhs, (0, radius), [start], method="DOP853",
                     rtol=1e-11, atol=1e-12).y[0, -1]


def integrate_wave(potential, energy, parity):
    """Wave and slope on the full grid, and both at the boundary."""
    start = [1.0, 0.0] if parity == 0 else [0.0, 1.0]
    sol = solve_ivp(lambda x, f: [f[1], 2 * (potential(x) - energy) * f[0]],
                    (0, radius), start, method="DOP853", rtol=1e-11,
                    atol=1e-13, t_eval=np.append(half, radius),
                    max_step=radius / 60).y
    sign = 1 if parity == 0 else -1
    f, df = sol[0, :-1], sol[1, :-1]
    return (np.concatenate([sign * f[::-1], f]),
            np.concatenate([-sign * df[::-1], df]), sol[:, -1])


def partial_wave(energy, parity):
    """All-electron wave and its smooth partner in a well -u*bump."""
    target = phase_angle(well, energy, parity)
    u = brentq(lambda s: phase_angle(lambda x: -s * bump(x), energy, parity)
               - target, -5.0, 10.0, xtol=1e-12)
    f, df, end = integrate_wave(well, energy, parity)
    t, dt, tend = integrate_wave(lambda x: -u * bump(x), energy, parity)
    scale = (end @ tend) / (tend @ tend)
    assert np.allclose(end, scale * tend, rtol=1e-7, atol=1e-8)
    norm = np.sqrt(np.sum(w * f * f))
    return f / norm, df / norm, scale * t / norm, scale * dt / norm, u


waves = [partial_wave(e / HARTREE, par) for par in (0, 1) for e in reference_ev]
phi, dphi, smooth, dsmooth = (np.array([q[i] for q in waves]) for i in range(4))
wave_u = np.array([q[4] for q in waves])
wave_energy = np.array(reference_ev * 2) / HARTREE
local_depth = wave_u[5]      # odd channel reproduced at its second energy

n_g = 24
G = 2 * np.pi / period * np.arange(-n_g, n_g + 1)


def fourier(values, g):
    return np.cos(np.multiply.outer(g, y)) @ (w * values) / period


def make_model(index, all_electron=False):
    f, df, t, dt = phi[index], dphi[index], smooth[index], dsmooth[index]
    gram = (t * w * bump(y)) @ t.T
    Q = (f * w) @ f.T - (t * w) @ t.T
    D = Q * wave_energy[index] - gram * (wave_u[index] - local_depth)
    # hermiticity is not built in: it needs correct boundary matching
    assert np.allclose(D, D.T, atol=1e-7)
    v = well(y) if all_electron else -local_depth * bump(y)
    table = fourier(v, 2 * np.pi / period * np.arange(-2 * n_g, 2 * n_g + 1))
    number = np.arange(2 * n_g + 1)
    return SimpleNamespace(
        f=f, df=df, t=t, dt=dt, Q=Q, D=0.5 * (D + D.T),
        p=np.linalg.inv(gram) @ (t * bump(y)),
        tau=(f * w * y) @ f.T - (t * w * y) @ t.T,
        dp=-1j * ((f * w) @ df.T - (t * w) @ dt.T),
        table=table, vg=table[number[:, None] - number + 2 * n_g])


def bloch(k, m):
    K = k + G
    kernel = np.exp(-1j * np.outer(K, y)) * w / np.sqrt(period)
    P = kernel @ m.p.T
    dP = kernel @ (-1j * y * m.p).T
    H = np.diag(K ** 2 / 2) + m.vg + P @ m.D @ P.conj().T
    S = np.eye(len(K)) + P @ m.Q @ P.conj().T
    e, u = eigh(H, S)
    return K, P, dP, e, u


def elements(k, m):
    K, P, dP, e, u = bloch(k, m)
    v, c = u[:, 0], u[:, 1:]
    cd = c.conj().T
    de = e[0] - e[1:]
    av, dav = P.conj().T @ v, dP.conj().T @ v
    acd, dacd = cd @ P, cd @ dP
    slope_h = K * v + dP @ (m.D @ av) + P @ (m.D @ dav)
    slope_s = dP @ (m.Q @ av) + P @ (m.Q @ dav)
    XL = cd @ (slope_h - e[0] * slope_s) / de
    XL = XL + acd @ (m.Q @ dav - 1j * m.tau @ av)
    momentum = cd @ (K * v) + acd @ m.dp @ av
    residue = (dacd @ (m.D - e[0] * m.Q) @ av + acd @ m.D @ dav
               - e[1:] * (acd @ m.Q @ dav) - acd @ m.dp @ av
               - 1j * de * (acd @ m.tau @ av))
    # reconstructed waves in the sphere
    pw = np.exp(1j * np.outer(y, K)) / np.sqrt(period)
    amp = P.conj().T @ u
    ps, dps = pw @ u, pw @ (1j * K[:, None] * u)
    delta, ddelta = (m.f - m.t).T @ amp, (m.df - m.dt).T @ amp
    eta, deta = ps - m.t.T @ amp, dps - m.dt.T @ amp

    def p_integral(left, dright):
        return left[:, 1:].conj().T @ (w * -1j * dright[:, 0])
    cross = p_integral(eta, ddelta) + p_integral(delta, deta)
    full = (cd @ (K * v) + p_integral(ps + delta, dps + ddelta)
            - p_integral(ps, dps))
    return SimpleNamespace(e=e, de=de, XL=XL, XT=momentum / de,
                           momentum=momentum, residue=residue,
                           cross=cross, full=full)


k_points = (np.arange(16) + 0.5) / 16 * np.pi / period


def head(alpha):
    return 1 + 4 * np.pi * alpha / volume


def summary(m):
    data = [elements(k, m) for k in k_points]

    def alpha(get):
        return 4 * np.mean([np.sum(abs(get(d)) ** 2 / -d.de) for d in data])
    aL = alpha(lambda d: d.XL)
    return SimpleNamespace(
        aL=aL, L=head(aL), T=head(alpha(lambda d: d.XT)),
        F=head(alpha(lambda d: d.full / d.de)),
        mismatch=np.sqrt(alpha(lambda d: d.XL - d.XT) / aL),
        gap=min(d.e[1] for d in data) - max(d.e[0] for d in data),
        bands=np.array([d.e[:3] for d in data]))


def supercell_alpha(m, cells, lam=0.002):
    """Polarizability at q = 2 pi/(cells*period) from total energies."""
    number = np.arange(-16 * cells, 16 * cells)
    q = 2 * np.pi / (cells * period)
    K = q * number
    diff = number[:, None] - number
    H0 = np.where(diff % cells == 0, m.table[diff // cells + 2 * n_g], 0.0)
    H0 = H0 + np.diag(K ** 2 / 2) + 0j
    S = np.eye(len(K)) + 0j
    W = 0.5 * (abs(diff) == 1) + 0j
    base = (np.exp(-1j * np.outer(K, y)) * w) @ m.p.T / np.sqrt(cells * period)
    for n in range(cells):
        B = np.exp(-1j * K * n * period)[:, None] * base
        wave = w * np.cos(q * (y + n * period))
        local = (m.f * wave) @ m.f.T - (m.t * wave) @ m.t.T
        H0 += B @ m.D @ B.conj().T
        S += B @ m.Q @ B.conj().T
        W += B @ local @ B.conj().T

    def energy(strength):
        return 2 * np.sum(eigh(H0 + strength * W, S, eigvals_only=True,
                               subset_by_index=[0, cells - 1]))
    return q, -4 * (energy(lam) - energy(0.0)) / (cells * lam ** 2 * q ** 2)


def supercell_head(m):
    pairs = [supercell_alpha(m, n) for n in (8, 12, 16)]
    powers = np.array([[1, q ** 2, q ** 4] for q, _ in pairs])
    return head(np.linalg.solve(powers, [a for _, a in pairs])[0])


sets = {"(1,1)": [0, 4], "(2,0)": [0, 1], "(2,2)": [0, 1, 4, 5],
        "(3,3)": [0, 1, 2, 4, 5, 6], "(4,4)": list(range(8))}
models = {name: make_model(index) for name, index in sets.items()}
reference = make_model([], all_electron=True)
ae = summary(reference)
results = {name: summary(m) for name, m in models.items()}

# finite-q overlaps against the expansion, for every set
k0, q0 = 0.6 * np.pi / period, 1e-3
for name, m in models.items():
    _, P0, _, e0, u0 = bloch(k0, m)
    square = 0
    for q in (q0, -q0):
        _, Pq, _, _, uq = bloch(k0 + q, m)
        phase = w * np.exp(-1j * q * y)
        local = (m.f * phase) @ m.f.T - (m.t * phase) @ m.t.T
        vq = uq[:, 0]
        overlap = u0[:, 1:].conj().T @ (vq + P0 @ (local @ (Pq.conj().T @ vq)))
        square = square + 0.5 * abs(overlap / q) ** 2
    d = elements(k0, m)
    assert np.allclose(square[:6], abs(d.XL[:6]) ** 2, rtol=1e-3, atol=1e-6)
    repaired = d.XT + d.residue / d.de
    assert np.allclose(square[:6], abs(repaired[:6]) ** 2, rtol=1e-3, atol=1e-6)
    # dropped cross terms against direct integration of reconstructed waves
    assert np.allclose(d.full - d.momentum, d.cross, atol=1e-9)

# total energies of explicit supercells; tolerance covers the q extrapolation
cell_heads = {"(1,1)": supercell_head(models["(1,1)"]),
              "(2,0)": supercell_head(models["(2,0)"])}
for name, value in cell_heads.items():
    assert abs(value - results[name].L) < 3e-3 * (results[name].L - 1)
ae_cell = supercell_head(reference)
assert abs(ae_cell - ae.L) < 3e-3 * (ae.L - 1)

# approach to the all-electron answer with the largest set
best = results["(4,4)"]
assert np.max(abs(best.bands - ae.bands)) * HARTREE < 0.05
assert abs(best.L - ae.L) < 0.01 * (ae.L - 1)
assert abs(best.T - ae.L) < 0.01 * (ae.L - 1)
assert best.mismatch < 0.5 * results["(1,1)"].mismatch

print(f"period {period*BOHR:.2f} A, area per chain {area*BOHR**2:.2f} A^2")
print(f"well depth {depth*HARTREE:.1f} eV, width {width*BOHR:.2f} A")
print(f"sphere radius {radius*BOHR:.2f} A")
print("partial-wave energies (eV):", *reference_ev)
print(f"depth of local pseudo well {local_depth*HARTREE:.3f} eV")
print(f"plane waves {len(G)}, k points in half zone {len(k_points)}")
print(f"all-electron gap on k grid {ae.gap*HARTREE:.4f} eV")
print(f"all-electron polarizability per cell {ae.aL*BOHR**3:.4f} A^3")
print(f"the same in atomic units {ae.aL:.4f} bohr^3")
print(f"all-electron head {ae.L:.5f}, from supercells {ae_cell:.5f}")
print("sets are (even, odd) numbers of partial waves")
print("gaps on k grid; heads: L longitudinal, T transverse, F with cross terms")
for name, r in results.items():
    print(f"{name} gap {r.gap*HARTREE:.4f} eV, L {r.L:.5f}, "
          f"T {r.T:.5f}, F {r.F:.5f}")
print("errors of (head - 1) against all-electron, percent")
for name, r in results.items():
    err = [100 * (x - ae.L) / (ae.L - 1) for x in (r.L, r.T, r.F)]
    print(f"{name} L {err[0]:+.3f}, T {err[1]:+.3f}, F {err[2]:+.3f}")
print("rms mismatch of X_L and X_T relative to X_L, percent")
for name, r in results.items():
    print(f"{name} mismatch {100*r.mismatch:.3f}")
for name, value in cell_heads.items():
    print(f"{name} head from supercell energies {value:.5f}")
print(f"single k point: k = {k0/BOHR:.4f} 1/A, lowest conduction band")
for name in ("(1,1)", "(2,0)", "(4,4)"):
    d = elements(k0, models[name])
    print(f"{name} e_v {d.e[0]*HARTREE:.4f} eV, e_c {d.e[1]*HARTREE:.4f} eV")
    print(f"{name} |X_L| {abs(d.XL[0])*BOHR:.5f} A, "
          f"|X_T| {abs(d.XT[0])*BOHR:.5f} A")
    print(f"{name} |one-centre term| "
          f"{abs(d.residue[0])*HARTREE*BOHR:.5f} eV A")
d = elements(k0, reference)
print(f"all-electron |X| at this k {abs(d.XL[0])*BOHR:.5f} A")
print("no test failed")
```

It prints:

```
period 2.50 A, area per chain 6.25 A^2
well depth 50.0 eV, width 0.10 A
sphere radius 0.90 A
partial-wave energies (eV): -5.0 10.0 60.0 150.0
depth of local pseudo well 2.831 eV
plane waves 49, k points in half zone 16
all-electron gap on k grid 12.4024 eV
all-electron polarizability per cell 0.8974 A^3
the same in atomic units 6.0560 bohr^3
all-electron head 1.72174, from supercells 1.72172
sets are (even, odd) numbers of partial waves
gaps on k grid; heads: L longitudinal, T transverse, F with cross terms
(1,1) gap 12.4012 eV, L 1.71760, T 1.71248, F 1.71994
(2,0) gap 12.3925 eV, L 1.71221, T 1.58492, F 1.71706
(2,2) gap 12.4024 eV, L 1.72173, T 1.72168, F 1.72178
(3,3) gap 12.4024 eV, L 1.72174, T 1.72174, F 1.72174
(4,4) gap 12.4024 eV, L 1.72174, T 1.72174, F 1.72174
errors of (head - 1) against all-electron, percent
(1,1) L -0.574, T -1.282, F -0.249
(2,0) L -1.320, T -18.956, F -0.648
(2,2) L -0.002, T -0.008, F +0.006
(3,3) L -0.000, T -0.000, F -0.000
(4,4) L -0.000, T -0.000, F +0.000
rms mismatch of X_L and X_T relative to X_L, percent
(1,1) mismatch 0.734
(2,0) mismatch 9.782
(2,2) mismatch 0.087
(3,3) mismatch 0.014
(4,4) mismatch 0.003
(1,1) head from supercell energies 1.71758
(2,0) head from supercell energies 1.71219
single k point: k = 0.7540 1/A, lowest conduction band
(1,1) e_v -7.3060 eV, e_c 8.3963 eV
(1,1) |X_L| 0.45987 A, |X_T| 0.45853 A
(1,1) |one-centre term| 0.02096 eV A
(2,0) e_v -7.3122 eV, e_c 8.3698 eV
(2,0) |X_L| 0.45775 A, |X_T| 0.41245 A
(2,0) |one-centre term| 0.71040 eV A
(4,4) e_v -7.3118 eV, e_c 8.3735 eV
(4,4) |X_L| 0.46138 A, |X_T| 0.46138 A
(4,4) |one-centre term| 0.00000 eV A
all-electron |X| at this k 0.46138 A
no test failed
```
